# Electron density, phonon emission and drift velocity in GaN channels: a program that tests the result

```python
"""Onset of optical-phonon emission by a displaced Fermi disc (GaN channel).

Result under test: a cold two-dimensional disc of radius kF = sqrt(2 pi n),
drifting at velocity v, can first emit phonons of angular frequency w at
    v_on = w / (2 kF)            if kF >= kop/2,
    v_on = hbar (kop - kF) / m   if kF <= kop/2,   kop = sqrt(2 m w / hbar).
Beyond the onset, a drifted Fermi distribution at electron temperature Te is
solved for momentum and energy balance, with phonons of finite lifetime.
Such a steady state need not exist at every field; the program reports this.
n: sheet density, m: band mass, q: in-plane phonon wavevector. SI inside.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, ai_zeros

hbar, e, kB, eps0 = sc.hbar, sc.e, sc.k, sc.epsilon_0
pi = np.pi
mass = 0.20 * sc.m_e            # rough GaN values from here on
phonon_energy = 0.092 * e
omega = phonon_energy / hbar
kappa_static, kappa_high = 8.9, 5.35
mean_depth = 2.5e-9
b_depth = 3 / mean_depth        # wavefunction ~ z exp(-b z / 2)
T_room = 300.0
coupling = (e**2 * phonon_energy / (4 * eps0)
            * (1 / kappa_high - 1 / kappa_static))
CM2 = 1e4                       # 1 cm^-2 in m^-2
V7 = 1e5                        # 1e7 cm/s in m/s
MVCM = 1e8                      # 1 MV/cm in V/m


def fermi_k(n):
    return np.sqrt(2 * pi * n)


def onset_formula(n, m=mass):
    kF, kop = fermi_k(n), np.sqrt(2 * m * omega / hbar)
    if kF >= kop / 2:
        return omega / (2 * kF)
    return hbar * (kop - kF) / m


def onset_by_search(n, m=mass):
    """Smallest drift at which some filled state lies hbar w above an empty one."""
    kF, kop = fermi_k(n), np.sqrt(2 * m * omega / hbar)
    angle = np.linspace(0, pi, 91)[None, :]
    filled = np.linspace(0, kF, 30)[:, None]
    empty = np.linspace(kF, kF + 2 * kop, 1000)[:, None]

    def energy(radius, shift):
        return hbar**2 / (2 * m) * (radius**2 + shift**2
                                    + 2 * radius * shift * np.cos(angle))
    low, high = 0.0, 2 * kop
    for _ in range(36):
        shift = (low + high) / 2
        drop = energy(filled, shift).max() - energy(empty, shift).min()
        if drop >= phonon_energy:
            high = shift
        else:
            low = shift
    return hbar * high / m


def onset_by_pairs(n, m=mass):
    """Minimum over q of (w + cheapest pair excitation / hbar) / q."""
    kF, kop = fermi_k(n), np.sqrt(2 * m * omega / hbar)
    q = (np.linspace(0.3, 1.5, 2001) * max(2 * kF, kop))[:, None]
    cosine = np.cos(np.linspace(0, pi, 801))[None, :]
    cost = hbar**2 * (q**2 - 2 * q * kF * cosine) / (2 * m)
    cost = np.where(cost >= 0, cost, np.inf).min(axis=1)
    return ((omega + cost / hbar) / q[:, 0]).min()


def form_factor(q):
    x = q / b_depth
    return (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)


def chemical_potential(n, Te):
    x = pi * hbar**2 * n / (mass * kB * Te)
    return kB * Te * (x + np.log(-np.expm1(-x)))


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (a + b) / 2 + (b - a) / 2 * x, (b - a) / 2 * w


NORMAL = (40, 24, 20)
FINE = (80, 48, 40)
UNIT_RULES = {}


def unit_rule(count):
    if count not in UNIT_RULES:
        UNIT_RULES[count] = gauss(0.0, 1.0, count)
    return UNIT_RULES[count]


def mode_rates(n, Te, v, grid=NORMAL):
    """Emission and absorption coefficients (1/s) of each phonon mode q."""
    mu = chemical_potential(n, Te)
    fermi_energy = pi * hbar**2 * n / mass
    kmax = np.sqrt(2 * mass * (fermi_energy + 10 * kB * Te)) / hbar
    qmax = 2 * (kmax + mass * v / hbar)
    xq, wq = unit_rule(grid[0])
    xt, wt = unit_rule(grid[1])
    xk, wk = unit_rule(grid[2])
    q = (qmax * xq)[:, None]
    qx = q * np.cos(pi * xt)[None, :]
    weight = 2 * q * (qmax * wq)[:, None] * (pi * wt)[None, :] / (4 * pi**2)
    gained = hbar * (qx * v - omega)          # energy left in the moving gas
    k_par = q / 2 - mass * gained / (hbar**2 * q)
    start = (hbar**2 * (k_par[:, :, None]**2 + (kmax * xk)**2)
             / (2 * mass) - mu) / (kB * Te)
    f_old = expit(-start)
    f_new = expit(-(start + gained[:, :, None] / (kB * Te)))
    pref = (2 * pi / hbar * coupling * form_factor(q) / q
            * 2 / (4 * pi**2) * mass / (hbar**2 * q))
    emit = pref * 2 * ((f_old * (1 - f_new)) @ (kmax * wk))
    absorb = pref * 2 * ((f_new * (1 - f_old)) @ (kmax * wk))
    return weight, qx, emit, absorb


def bose(T):
    return 1 / np.expm1(phonon_energy / (kB * T))


def balance(n, Te, v, lifetime, T_lattice, grid=NORMAL):
    """Heating rate of the gas in its own frame, and the field that is needed."""
    weight, qx, emit, absorb = mode_rates(n, Te, v, grid)
    denominator = 1 - lifetime * (emit - absorb)
    if denominator.min() <= 0:                # phonons would grow without limit
        return np.inf, np.inf
    N = (bose(T_lattice) + lifetime * emit) / denominator
    net = (N + 1) * emit - N * absorb
    heating = np.sum(weight * (qx * v - omega) * net)
    field = np.sum(weight * hbar * qx * net) / (n * e)
    return heating, field


def steady_state(n, Te, lifetime, T_lattice=T_room, grid=NORMAL):
    """Lowest drift velocity with zero net heating, and its field."""
    low, stride = 0.0, 1e5
    while balance(n, Te, low + stride, lifetime, T_lattice, grid)[0] <= 0:
        low += stride
        if low >= 2e6:
            return np.nan, np.nan             # no steady drift found
    high = low + stride
    for _ in range(24):
        v = (low + high) / 2
        if balance(n, Te, v, lifetime, T_lattice, grid)[0] > 0:
            high = v
        else:
            low = v
    return low, balance(n, Te, low, lifetime, T_lattice, grid)[1]


def at_fields(n, lifetime, fields, T_lattice=T_room):
    """Interpolated (v, Te) at each field, None if the scan has none; rough where
    Te is below the first scanned temperature, as the chord starts at equilibrium;
    also the scan point of largest field: field, v, Te, whether it is the last."""
    temps = np.geomspace(1.08 * T_lattice, 5000, 14)
    points = [(0.0, 0.0, T_lattice)]          # equilibrium: field, v, Te
    for T in temps:
        v, field = steady_state(n, T, lifetime, T_lattice)
        if np.isnan(v):
            break
        points.append((field, v, T))
    points = np.array(points)
    top = int(np.argmax(points[:, 0]))
    result = []
    for field in fields:
        above = np.nonzero(points[:, 0] >= field)[0]
        if len(above) == 0:
            result.append(None)
            continue
        left, right = points[above[0] - 1], points[above[0]]
        for _ in range(2):
            s = (field - left[0]) / (right[0] - left[0])
            T = left[2] + s * (right[2] - left[2])
            v, E = steady_state(n, T, lifetime, T_lattice)
            if E >= field:
                right = np.array([E, v, T])
            else:
                left = np.array([E, v, T])
        s = (field - left[0]) / (right[0] - left[0])
        middle = left + s * (right - left)
        result.append((middle[1], middle[2]))
    return result, (*points[top], top == len(points) - 1)


# ---- onset velocity from two independent searches --------------------------
worst_search = worst_pairs = 0.0
for density in np.array([0.3, 1.0, 1.9, 5.0, 10.0, 20.0]) * 1e12 * CM2:
    target = onset_formula(density)
    worst_search = max(worst_search, abs(onset_by_search(density) / target - 1))
    worst_pairs = max(worst_pairs, abs(onset_by_pairs(density) / target - 1))
assert worst_search < 1e-3
assert worst_pairs < 2e-3       # limited by the spacing of the q grid
n_main = 1e13 * CM2
heavy_ratio = onset_by_search(n_main, 1.5 * mass) / onset_by_search(n_main)
assert abs(heavy_ratio - 1) < 1e-3
slope = np.log(onset_by_search(2 * n_main) / onset_by_search(n_main)) / np.log(2)
assert abs(slope + 0.5) < 1e-3

# ---- form factor from the sum over perpendicular phonon wavevectors ---------
for q_test in (0.3e9, 1.5e9):
    x = q_test / b_depth
    direct = quad(lambda t: 2 * x / pi / ((x**2 + t**2) * (1 + t**2)**3),
                  0, np.inf)[0]
    assert abs(direct / form_factor(q_test) - 1) < 1e-6

# ---- emission rate and drag: moving frame against laboratory frame ----------
Te_test, v_test = 800.0, 1.5e5
weight, qx, emit, absorb = mode_rates(n_main, Te_test, v_test, (90, 60, 50))
rate_moving = np.sum(weight * emit) / n_main
drag_moving = np.sum(weight * qx * emit) / n_main
k_op = np.sqrt(2 * mass * omega / hbar)
k_shift = mass * v_test / hbar
mu_test = chemical_potential(n_main, Te_test)
E_F = pi * hbar**2 * n_main / mass
k_top = np.sqrt(2 * mass * (E_F + 12 * kB * Te_test)) / hbar + k_shift
k, wk = gauss(k_op, k_top, 60)
k, wk = k[:, None, None], wk[:, None, None]
phi = (2 * pi * np.arange(48) / 48)[None, :, None]
turn = (2 * pi * np.arange(180) / 180)[None, None, :]
k_new = np.sqrt(k**2 - k_op**2)


def occupation(radius, angle):
    local = hbar**2 * (radius**2 + k_shift**2
                       - 2 * radius * k_shift * np.cos(angle)) / (2 * mass)
    return expit(-(local - mu_test) / (kB * Te_test))


q_lab = np.sqrt(k**2 + k_new**2 - 2 * k * k_new * np.cos(turn))
integrand = (2 * pi / hbar * 2 / (4 * pi**2) / (4 * pi**2) * mass / hbar**2
             * coupling * form_factor(q_lab) / q_lab * k * wk
             * (2 * pi / 48) * (2 * pi / 180)
             * occupation(k, phi) * (1 - occupation(k_new, phi + turn)))
rate_lab = integrand.sum() / n_main
drag_lab = (integrand * (k * np.cos(phi)
                         - k_new * np.cos(phi + turn))).sum() / n_main
assert abs(rate_moving / rate_lab - 1) < 0.01
assert abs(drag_moving / drag_lab - 1) < 0.01

# ---- phonon occupation: closed form against time integration ----------------
life = 0.3e-12
weight, qx, emit, absorb = mode_rates(n_main, 1000.0, 1.0e5)
N_closed = (bose(T_room) + life * emit) / (1 - life * (emit - absorb))
N_time = np.full_like(emit, bose(T_room))
step = life / 400
for _ in range(14000):
    N_time = N_time + step * ((N_time + 1) * emit - N_time * absorb
                              - (N_time - bose(T_room)) / life)
assert np.max(np.abs(N_time / N_closed - 1)) < 1e-3

# ---- cold disc: silent below the onset, heated above it ---------------------
v_on = onset_formula(n_main)
cold = {}
for ratio in (0.9, 1.1, 1.2, 1.5, 2.0):
    weight, qx, emit, absorb = mode_rates(n_main, 10.0, ratio * v_on,
                                          (140, 70, 90))
    total = np.sum(weight * emit)
    momentum = np.sum(weight * qx * emit)
    cold[ratio] = (total / n_main, hbar * momentum / (n_main * e),
                   momentum / total * ratio * v_on / omega)
assert cold[0.9][0] < 1e-3 * cold[1.2][0]
assert all(cold[r][2] > 1 for r in (1.1, 1.2, 1.5, 2.0))

# ---- convergence of the steady state with the grid --------------------------
coarse = steady_state(2 * n_main, 1000.0, 1e-12)
fine = steady_state(2 * n_main, 1000.0, 1e-12, grid=FINE)
change_v = abs(coarse[0] / fine[0] - 1)
change_E = abs(coarse[1] / fine[1] - 1)
assert change_v < 0.05 and change_E < 0.05

# ---- steady states for all cases; the largest field is checked on a fine grid
densities = np.array([1.0, 5.0, 10.0, 20.0]) * 1e12 * CM2
fields = (0.01 * MVCM, 0.02 * MVCM, 0.04 * MVCM)
table = {(life_time, n): at_fields(n, life_time, fields)
         for life_time in (0.0, 0.3e-12, 1.0e-12) for n in densities[1:]}
top_field, top_v, top_T, _ = table[(0.0, densities[1])][1]
top_fine = steady_state(densities[1], top_T, 0.0, grid=FINE)
change_top = abs(top_fine[1] / top_field - 1)
assert change_top < 0.02

# ---- printed example --------------------------------------------------------
print(f"mass {mass / sc.m_e:.2f} m_e; phonon energy {phonon_energy / e:.3f} eV")
print(f"phonon angular frequency {omega:.4e} rad/s")
print(f"dielectric constants {kappa_static}, {kappa_high}; "
      f"mean depth {mean_depth * 1e9:.1f} nm")
print(f"k_op {k_op * 1e-9:.4f} 1/nm")
print(f"crossover density {k_op**2 / (8 * pi) / CM2 / 1e12:.3f} e12 cm^-2")
print(f"worst onset error: state search {worst_search:.1e}, "
      f"pair criterion {worst_pairs:.1e}")
print(f"onset ratio for mass x1.5: {heavy_ratio:.5f}; log slope {slope:.4f}")
print("n(e12 cm^-2) kF(1/nm) k0(1/nm) E_F(eV) v_on(1e7 cm/s) J(A/mm)")
for n in densities:
    v = onset_formula(n)
    print(f"{n / CM2 / 1e12:5.1f} {fermi_k(n) * 1e-9:.4f} "
          f"{mass * v / hbar * 1e-9:.4f} {pi * hbar**2 * n / mass / e:.4f} "
          f"{v / V7:.4f} {e * n * v * 1e-3:.4f}")
k0 = mass * v_on / hbar
kF = fermi_k(n_main)
E_lead = hbar**2 * (kF + k0)**2 / (2 * mass)
E_trail = hbar**2 * (kF - k0)**2 / (2 * mass)
print(f"n=10: leading edge {E_lead / e:.4f} eV, trailing {E_trail / e:.4f} eV")
print("cold disc and lattice, n=10: v/v_on, emission(1/ps), field(MV/cm), <qx>v/omega")
for ratio in (0.9, 1.1, 1.2, 1.5, 2.0):
    r, field, doppler = cold[ratio]
    print(f"{ratio:.1f} {r * 1e-12:.3e} {field / MVCM:.3e} {doppler:.3f}")
print(f"lab/moving frame: rate {rate_lab / rate_moving:.4f}, "
      f"drag {drag_lab / drag_moving:.4f}")
print(f"grid change: velocity {change_v:.1e}, field {change_E:.1e}, "
      f"largest field {change_top:.1e}")


def show(case, n):
    states, (E_top, v_top, T_top, at_end) = case
    parts = ["none" if s is None else
             f"{s[0] / V7:.3f} {s[1]:.0f} {s[0] / onset_formula(n):.2f}"
             for s in states]
    end = " scan end" if at_end else ""
    return (" | ".join(parts)
            + f" | {E_top / MVCM:.4f} {v_top / V7:.2f} {T_top:.0f}{end}")


print("heated disc, lattice 300 K; v in 1e7 cm/s, Te in K, field in MV/cm")
print("columns at 0.01 | 0.02 | 0.04 MV/cm: v Te v/v_on; 'none' = not reached")
print("last column: largest field in the scan, its v and Te; entries below the first scanned Te are rough")
print("life(ps) n(e12 cm^-2)")
for (life_time, n), case in table.items():
    print(f"{life_time * 1e12:.1f} {n / CM2 / 1e12:4.1f}: {show(case, n)}")
print("lattice 450 K, life 0.3 ps, n=10:")
print(show(at_fields(n_main, 0.3e-12, fields, 450.0), n_main))

# Sizes of further neglected effects at the main density
alpha = 0.19 / e                # rough nonparabolicity, 1/J


def bent_energy(k):
    return (np.sqrt(1 + 2 * alpha * hbar**2 * k**2 / mass) - 1) / (2 * alpha)


k0_bent = brentq(lambda s: bent_energy(kF + s) - bent_energy(kF - s)
                 - phonon_energy, 1e-4 * kF, kF)
angles = 2 * pi * np.arange(400) / 400
rim = np.sqrt(kF**2 + k0_bent**2 + 2 * kF * k0_bent * np.cos(angles))
v_bent = 2 * np.mean(bent_energy(rim) * np.cos(angles)) / (hbar * kF)
print(f"nonparabolicity {alpha * e:.2f} 1/eV: k0 x{k0_bent / k0:.4f}, "
      f"v_on x{v_bent / v_on:.4f}")
print(f"kT(300 K) {kB * T_room / e:.4f} eV; kT/phonon energy "
      f"{kB * T_room / phonon_energy:.3f}; N0 {bose(T_room):.4f}")
# kappa_static counts the lattice polarisation twice here, so the factor is too
# low; electrons screen the phonon field through kappa_high, giving about 1.22
q_screen = mass * e**2 / (2 * pi * eps0 * kappa_static * hbar**2)
screen = 1 + q_screen * form_factor(2 * kF) / (2 * kF)
print(f"static screening factor at q=2kF (underestimate): {screen:.3f}")
# A triangular well ignores how the electrons flatten the potential;
# self-consistent wells give a gap of roughly 0.10 to 0.17 eV
well_field = e * n_main / (2 * eps0 * kappa_static)
zeros = -ai_zeros(2)[0]
gap = ((hbar**2 / (2 * mass))**(1 / 3) * (e * well_field)**(2 / 3)
       * (zeros[1] - zeros[0]))
print(f"second subband (triangular well, overestimate) {gap / e:.3f} eV above the first")
print("checks complete")
```

In the zero-lifetime rows of the output, three entries are rough interpolations from equilibrium, not steady states. Solving both balances directly gives, in units of 10⁷ cm/s, 0.905 at 291 K (density 5 × 10¹² cm⁻², 0.01 MV/cm), 1.388 at 302 K (same density, 0.02 MV/cm) and 0.973 at 311 K (10 × 10¹² cm⁻², 0.01 MV/cm).

The program prints:

```
mass 0.20 m_e; phonon energy 0.092 eV
phonon angular frequency 1.3977e+14 rad/s
dielectric constants 8.9, 5.35; mean depth 2.5 nm
k_op 0.6949 1/nm
crossover density 1.922 e12 cm^-2
worst onset error: state search 1.4e-07, pair criterion 1.4e-03
onset ratio for mass x1.5: 1.00000; log slope -0.5000
n(e12 cm^-2) kF(1/nm) k0(1/nm) E_F(eV) v_on(1e7 cm/s) J(A/mm)
  1.0 0.2507 0.4443 0.0120 2.5716 0.4120
  5.0 0.5605 0.2154 0.0598 1.2469 0.9988
 10.0 0.7927 0.1523 0.1197 0.8817 1.4126
 20.0 1.1210 0.1077 0.2394 0.6234 1.9977
n=10: leading edge 0.1701 eV, trailing 0.0781 eV
cold disc and lattice, n=10: v/v_on, emission(1/ps), field(MV/cm), <qx>v/omega
0.9 1.945e-07 2.027e-09 0.899
1.1 2.504e-02 2.530e-04 1.065
1.2 9.091e-02 8.963e-04 1.134
1.5 4.882e-01 4.515e-03 1.329
2.0 1.613e+00 1.376e-02 1.636
lab/moving frame: rate 1.0000, drag 1.0000
grid change: velocity 7.3e-06, field 1.8e-05, largest field 1.1e-03
heated disc, lattice 300 K; v in 1e7 cm/s, Te in K, field in MV/cm
columns at 0.01 | 0.02 | 0.04 MV/cm: v Te v/v_on; 'none' = not reached
last column: largest field in the scan, its v and Te; entries below the first scanned Te are rough
life(ps) n(e12 cm^-2)
0.0  5.0: 0.680 302 0.55 | 1.261 312 1.01 | 1.924 389 1.54 | 0.0862 3.78 1745
0.0 10.0: 0.931 313 1.06 | 1.450 357 1.64 | 2.117 532 2.40 | 0.0731 4.08 2154
0.0 20.0: 1.174 360 1.88 | 1.738 501 2.79 | 2.778 986 4.46 | 0.0575 4.82 3282
0.3  5.0: 1.231 338 0.99 | 1.428 468 1.15 | 1.713 841 1.37 | 0.0658 2.82 3282
0.3 10.0: 1.131 385 1.28 | 1.347 595 1.53 | 1.717 1255 1.95 | 0.0575 2.65 4051
0.3 20.0: 1.086 527 1.74 | 1.379 945 2.21 | 1.948 2554 3.13 | 0.0474 2.51 5000 scan end
1.0  5.0: 1.201 406 0.96 | 1.300 599 1.04 | 1.477 1110 1.18 | 0.0642 2.26 4051
1.0 10.0: 1.069 461 1.21 | 1.184 744 1.34 | 1.410 1578 1.60 | 0.0577 2.08 5000 scan end
1.0 20.0: 0.974 611 1.56 | 1.140 1108 1.83 | 1.476 2868 2.37 | 0.0480 1.77 5000 scan end
lattice 450 K, life 0.3 ps, n=10:
0.938 526 1.06 | 1.246 717 1.41 | 1.674 1394 1.90 | 0.0568 2.60 4179
nonparabolicity 0.19 1/eV: k0 x1.0461, v_on x1.0000
kT(300 K) 0.0259 eV; kT/phonon energy 0.281; N0 0.0293
static screening factor at q=2kF (underestimate): 1.135
second subband (triangular well, overestimate) 0.219 eV above the first
checks complete
```
